# High-Level Injection: Doubled Base Diffusivity and Falling Bipolar Gain: a program that tests the result

```python
"""
Result under test: in a uniform npn base with no vertical hole current,
  J_C = -q D_eff dn/dx,  D_eff = D_n (1 + d ln p / d ln n) -> 2 D_n,
and, if base current is hole injection into the emitter, J_B = q h p0 n0,
  gain -> 4 q D_n^2 / (W^2 h J_C) at high injection.
n, p: electron and hole densities; p0, n0: values at the emitter edge;
W: neutral base width; h: emitter injection coefficient (cm^4/s).
Acceptors N are ionized by N K/(K+p); K -> infinity is full ionization.
Lengths are in cm, densities in cm^-3, currents in A/cm^2.
The independent road is a Poisson/drift-diffusion solution of emitter and base.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
T = 300.0
VT = const.k * T / q
eps = 9.7 * const.epsilon_0 / 100.0       # F/cm

# Rough typical 4H-SiC power-transistor parameters
N = 2e17
W = 1e-4
mu_n, mu_p = 500.0, 80.0
Dn = mu_n * VT
EA, NV300 = 0.20, 2.5e19
nE, WE = 1e19, 0.5e-4
mu_pE, narrowing = 50.0, 0.050
DpE = mu_pE * VT
r = np.exp(narrowing / VT)
h = r * DpE / (nE * WE)
FULL = 1e22                               # K for practically full ionization


def ionization_constant(temp):
    kt = const.k * temp / q
    return NV300 * (temp / 300.0) ** 1.5 / 4.0 * np.exp(-EA / kt)


K = ionization_constant(T)


def holes(n, acc=N, k=K):
    """Neutral hole density for a given electron density."""
    return 2*k*(n+acc) / ((k-n) + np.sqrt((k-n)**2 + 4*k*(n+acc)))


def diffusivity_ratio(n, acc=N, k=K):
    p = holes(n, acc, k)
    dn_dp = 1 + acc*k/(k+p)**2
    return 1 + n/(p*dn_dp)


def transport_density(n0, acc=N, k=K):
    """Closed form of J_C W/(q D_n)."""
    p0, pb = holes(n0, acc, k), holes(0.0, acc, k)
    return n0 + p0 - pb - acc*np.log(p0*(k+pb)/(pb*(k+p0)))


def edge_density(J, acc=N, k=K, width=W, D=Dn):
    s = J*width/(q*D)
    return brentq(lambda n: transport_density(n, acc, k) - s,
                  0.49*s, 1.01*s, rtol=1e-12)


def gain(J, acc=N, k=K, width=W, D=Dn):
    n0 = edge_density(J, acc, k, width, D)
    return J/(q*h*n0*holes(n0, acc, k))


def exponent(J):
    return np.log(gain(1.01*J)/gain(J/1.01)) / (2*np.log(1.01))


def transit_time(J):
    """Electron base charge divided by collector current."""
    n0 = edge_density(J)
    integral = quad(lambda t: t*diffusivity_ratio(t*n0), 0, 1,
                    epsabs=0, epsrel=1e-9)[0]
    return (q/J)**2 * Dn * n0**2 * integral


def solve_device(acc, k, width, n_edge):
    """Poisson plus constant-current carrier equations, emitter and base.
    The bias is fixed by the pn product; holes in the base share one
    quasi-Fermi level, as for a base contact that supplies them laterally."""
    scale = 1e17
    t = np.linspace(0, 1, 401)
    s = np.sinh(5*t)/np.sinh(5)
    x = np.concatenate((-WE*s[:0:-1], width*s))
    j0 = 400
    base = np.arange(x.size) >= j0
    pe, pb = holes(n_edge, acc, k), holes(0.0, acc, k)
    pn = n_edge*pe
    guess = np.where(base, pb + (pe-pb)*(1-x/width), pn/nE)
    psi = np.log(pn/(scale*guess))
    dx = np.diff(x)
    vol = (dx[1:] + dx[:-1])/2
    c = eps*VT/q
    for outer in range(300):
        ie = cumulative_trapezoid(np.exp(-psi), x, initial=0)
        u = 1 - ie/ie[-1]
        ih = cumulative_trapezoid(np.exp(psi[:j0+1]), x[:j0+1], initial=0)
        v = np.ones(x.size)
        v[:j0+1] = ih/ih[-1]
        old = psi.copy()
        for inner in range(100):
            n = scale*u*np.exp(psi)
            p = pn/scale*v*np.exp(-psi)
            ion = np.where(base, acc*k/(k+p), 0.0)
            rho = p - n - ion + np.where(base, 0.0, nE)
            drho = -p - n - ion*p/(k+p)
            res = c*np.diff(np.diff(psi)/dx) + vol*rho[1:-1]
            ab = np.zeros((3, x.size-2))
            ab[0, 1:] = c/dx[1:-1]
            ab[2, :-1] = c/dx[1:-1]
            ab[1] = -c*(1/dx[:-1] + 1/dx[1:]) + vol*drho[1:-1]
            step = solve_banded((1, 1), ab, -res)
            psi[1:-1] += np.clip(step, -1, 1)
            if np.max(np.abs(step)) < 1e-9:
                break
        else:
            raise RuntimeError("Poisson iteration did not converge")
        if np.max(np.abs(psi-old)) < 1e-7:
            break
    else:
        raise RuntimeError("carrier iteration did not converge")
    flux_n = scale/cumulative_trapezoid(np.exp(-psi), x)[-1]
    flux_h = pn/scale/np.trapezoid(np.exp(psi[:j0+1]), x[:j0+1]) \
        if hasattr(np, "trapezoid") else \
        pn/scale/np.trapz(np.exp(psi[:j0+1]), x[:j0+1])
    mid = np.searchsorted(x, width/2)
    slope = np.gradient(n, x)[mid]
    drift = n[mid]*np.gradient(psi, x)[mid]
    return dict(J=q*Dn*flux_n, gain=Dn*flux_n/(r*DpE*flux_h),
                local=-flux_n/slope, n_mid=n[mid], drift=drift/flux_n)


# Closed integral against quadrature of the local diffusivity
for acc, k in ((N, K), (N, FULL)):
    for n0 in (1e16, 1.5e17, 1e18):
        numeric = n0*quad(lambda t: diffusivity_ratio(t*n0, acc, k),
                          0, 1, epsabs=0, epsrel=1e-10)[0]
        assert abs(numeric/transport_density(n0, acc, k)-1) < 1e-6

# Example device; the finite junction layer shortens the neutral base
J0 = 5000.0
n0 = edge_density(J0)
p0 = holes(n0)
sims = {}
for J in (100.0, J0):
    sims[J] = solve_device(N, K, W, edge_density(J))
    assert abs(sims[J]["gain"]/gain(sims[J]["J"])-1) < 0.12

# In a thicker base that layer matters less
thick = solve_device(N, K, 5*W, n0)
thick_error = abs(thick["gain"]/gain(thick["J"], width=5*W)-1)
assert thick_error < 0.03
assert thick_error < abs(sims[J0]["gain"]/gain(sims[J0]["J"])-1)
assert abs(thick["local"]/diffusivity_ratio(thick["n_mid"])-1) < 0.03

# Low and high injection limits from the device solution
low = solve_device(N, FULL, 5*W, 0.01*N)
low_ratio = low["J"]*5*W/(q*Dn*0.01*N)
assert abs(low_ratio-1) < 0.03
strong = [solve_device(1e15, FULL, 5*W, n) for n in (1e17, 2e17)]
high_ratio = strong[1]["J"]*5*W/(q*Dn*2e17)
assert abs(high_ratio-2) < 0.10
assert abs(strong[1]["drift"]+0.5) < 0.02 or \
    abs(strong[1]["drift"]-0.5) < 0.02
high_exponent = np.log(strong[1]["gain"]/strong[0]["gain"]) / \
    np.log(strong[1]["J"]/strong[0]["J"])
assert abs(high_exponent+1) < 0.06
coefficient = strong[1]["gain"]*strong[1]["J"] * \
    (5*W)**2*h/(4*q*Dn**2)
assert abs(coefficient-1) < 0.06

# Transit-time limits
assert abs(transit_time(0.1)/(W**2/(2*Dn))-1) < 0.01
assert abs(transit_time(1e8)/(W**2/(4*Dn))-1) < 0.01


def gain_with_hole_current(J):
    """Vertical hole current rises linearly from collector to emitter edge."""
    b = mu_n/mu_p
    jb = J/gain(J)
    for _ in range(30):
        def slope(y, state):
            p = state[0]
            n = p - N*K/(K+p)
            dn_dp = 1 + N*K/(K+p)**2
            drive = (J - b*n/p*jb*y/W)/(q*Dn)
            return [drive/(dn_dp+n/p)]
        sol = solve_ivp(slope, (0, W), [holes(0.0)], rtol=1e-8, atol=1e6)
        p = sol.y[0, -1]
        new = q*h*p*(p-N*K/(K+p))
        if abs(new/jb-1) < 1e-8:
            return J/new
        jb = new
    raise RuntimeError("hole-current iteration did not converge")


# Sizes of neglected effects
tau_base, tau_emitter = 1e-7, 1e-8
tb = transit_time(J0)
z = WE/np.sqrt(DpE*tau_emitter)
ND, drift_length, mu_c, vsat, VCB = 1e16, 1e-3, 900.0, 2e7, 20.0
stripe, pulse = 4e-4, 1e-7
s0 = J0*W/(q*Dn)
gain_no_field = J0/(q*h*s0*holes(s0))
hole_sheet = q*Dn*n0*p0/J0
crowding = J0/gain(J0)*stripe**2/(8*q*mu_p*hole_sheet)
heating = 2*J0*VCB*np.sqrt(pulse/(np.pi*3.3*2.2))

print(f"T {T:.0f} K; kT/q {VT*1e3:.2f} mV; base width {W*1e4:.1f} um")
print(f"Acceptors {N:.1e} cm^-3; ionization energy {EA:.2f} eV")
print(f"Valence-band density NV {NV300:.1e} cm^-3; K {K:.3e} cm^-3")
print(f"Base mobilities n,p {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"Dn {Dn:.2f} cm2/s; equilibrium holes {holes(0.0):.3e} cm^-3")
print(f"Emitter electrons {nE:.1e} cm^-3; width {WE*1e4:.1f} um")
print(f"Emitter hole mobility {mu_pE:.0f} cm2/Vs; D {DpE:.3f} cm2/s")
print(f"Gap narrowing {narrowing*1e3:.0f} meV; factor r {r:.2f}")
print(f"Injection coefficient h {h:.3e} cm^4/s")
print(f"Low-current gain, no recombination {Dn/(W*h*holes(0.0)):.1f}")
print("J (A/cm2), n0 (cm^-3), edge Deff/Dn, gain, exponent:")
for J in (100, 500, 1000, 5000, 10000):
    nj = edge_density(J)
    print(f"  {J:5d} {nj:.3e} {diffusivity_ratio(nj):.3f}"
          f" {gain(J):.1f} {exponent(J):.3f}")
print(f"Main case J {J0:.0f} A/cm2; p0 {p0:.3e} cm^-3")
print(f"Main case JW/(qDn) {s0:.3e} cm^-3")
print(f"Main case base current {J0/gain(J0):.2f} A/cm2")
print(f"Asymptotic gain at main J {4*q*Dn**2/(W**2*h*J0):.1f}")
print(f"Gain if fully ionized {gain(J0, k=FULL):.1f}")
print(f"Gain with base field removed {gain_no_field:.1f}")
print(f"Transit time {tb*1e12:.1f} ps")
print(f"Transit limits low,high {W**2/(2*Dn)*1e12:.1f},"
      f" {W**2/(4*Dn)*1e12:.1f} ps")
print(f"Device test: low JW/(qDn n0) {low_ratio:.3f}")
print(f"Device test: high JW/(qDn n0) {high_ratio:.3f}")
print(f"Device test: high drift share {abs(strong[1]['drift']):.3f}")
print(f"Device test: high gain exponent {high_exponent:.3f}")
print(f"Device test: gain/asymptote {coefficient:.3f}")
print(f"Full device J {sims[J0]['J']:.0f} A/cm2;"
      f" gain {sims[J0]['gain']:.1f}")
print(f"Neutral-base gain at that J {gain(sims[J0]['J']):.1f}")
print(f"Thick-base gain discrepancy {100*thick_error:.2f} %")
print(f"Base lifetime {tau_base*1e9:.0f} ns; gain with recombination:")
for J in (100.0, J0):
    total = 1/(1/gain(J)+transit_time(J)/tau_base)
    print(f"  at {J:.0f} A/cm2: {total:.1f}")
print(f"Emitter lifetime {tau_emitter*1e9:.0f} ns;"
      f" JB factor {z/np.tanh(z):.3f}")
print(f"Gain with vertical hole current {gain_with_hole_current(J0):.1f}")
print(f"Gain with Dn lowered 10 % {gain(J0, D=0.9*Dn):.1f}")
print(f"Emitter-edge holes/electrons {r*n0*p0/nE**2:.2e}")
print(f"Collector-edge n/n0 {J0/(q*vsat*n0):.4f}")
print(f"Collector donors {ND:.1e} cm^-3; vsat {vsat:.1e} cm/s")
print(f"Base-widening current if velocity saturated {q*vsat*ND:.0f} A/cm2")
print(f"Drift region {drift_length*1e4:.0f} um; mobility {mu_c:.0f} cm2/Vs")
print(f"Ohmic drift voltage {J0*drift_length/(q*mu_c*ND):.2f} V;"
      f" VCB {VCB:.0f} V")
print(f"Collector field, no built-in voltage"
      f" {np.sqrt(2*q*ND*VCB/eps)/1e6:.3f} MV/cm")
print(f"Emitter stripe {stripe*1e4:.0f} um;"
      f" lateral drop {crowding*1e3:.1f} mV")
print(f"Hole degeneracy correction {100*p0/(NV300*2**1.5):.2f} %")
print(f"Pulse {pulse*1e9:.0f} ns; surface-source heating {heating:.1f} K")
print(f"Equilibrium holes at 450 K"
      f" {holes(0.0, k=ionization_constant(450.0)):.3e} cm^-3")
print("all tests passed")
```

Running it gives:

```
T 300 K; kT/q 25.85 mV; base width 1.0 um
Acceptors 2.0e+17 cm^-3; ionization energy 0.20 eV
Valence-band density NV 2.5e+19 cm^-3; K 2.729e+15 cm^-3
Base mobilities n,p 500, 80 cm2/Vs
Dn 12.93 cm2/s; equilibrium holes 2.204e+16 cm^-3
Emitter electrons 1.0e+19 cm^-3; width 0.5 um
Emitter hole mobility 50 cm2/Vs; D 1.293 cm2/s
Gap narrowing 50 meV; factor r 6.92
Injection coefficient h 1.788e-14 cm^4/s
Low-current gain, no recombination 328.0
J (A/cm2), n0 (cm^-3), edge Deff/Dn, gain, exponent:
    100 4.580e+15 1.108 310.1 -0.054
    500 1.981e+16 1.412 255.4 -0.218
   1000 3.563e+16 1.624 209.8 -0.355
   5000 1.397e+17 1.950 87.1 -0.729
  10000 2.621e+17 1.985 50.4 -0.842
Main case J 5000 A/cm2; p0 1.434e+17 cm^-3
Main case JW/(qDn) 2.414e+17 cm^-3
Main case base current 57.38 A/cm2
Asymptotic gain at main J 119.7
Gain if fully ionized 24.2
Gain with base field removed 29.7
Transit time 240.3 ps
Transit limits low,high 386.8, 193.4 ps
Device test: low JW/(qDn n0) 1.010
Device test: high JW/(qDn n0) 1.983
Device test: high drift share 0.498
Device test: high gain exponent -0.968
Device test: gain/asymptote 0.979
Full device J 5025 A/cm2; gain 87.9
Neutral-base gain at that J 86.8
Thick-base gain discrepancy 0.08 %
Base lifetime 100 ns; gain with recombination:
  at 100 A/cm2: 143.8
  at 5000 A/cm2: 72.1
Emitter lifetime 10 ns; JB factor 1.064
Gain with vertical hole current 92.1
Gain with Dn lowered 10 % 72.6
Emitter-edge holes/electrons 1.39e-03
Collector-edge n/n0 0.0112
Collector donors 1.0e+16 cm^-3; vsat 2.0e+07 cm/s
Base-widening current if velocity saturated 32044 A/cm2
Drift region 10 um; mobility 900 cm2/Vs
Ohmic drift voltage 3.47 V; VCB 20 V
Collector field, no built-in voltage 0.273 MV/cm
Emitter stripe 4 um; lateral drop 10.8 mV
Hole degeneracy correction 0.20 %
Pulse 100 ns; surface-source heating 13.2 K
Equilibrium holes at 450 K 8.658e+16 cm^-3
all tests passed
```
